# Convergence of the energy Taylor series for the muffin-tin slope matrix, part 2

The slope matrix $S$ of exact muffin-tin orbitals is to be replaced by a Taylor polynomial of order $N$ about a real energy $\omega$. The belief under test is that fourth to sixth order about one energy is safe over any window of occupied states, and safer the deeper one goes.

Hartree atomic units are used, with lengths in Wigner–Seitz radii $w$. The potential between the spheres is $v_0$, and $z=(\kappa w)^2$, $\varepsilon-v_0=z/(2w^2)$; at negative energy $\kappa=i\gamma$. Hard spheres of radius $a$ sit on an infinite lattice of cell volume $\Omega$. The screened wave $\psi_L$ has surface projections $\delta_{L'L}$ in the active channels $l\le l_{\max}$, and $S_{L'L}$ is $a$ times their outer radial slope. With $\mathbf q=\mathbf k+\mathbf G$, $F_L(\mathbf q)=i^l j_l(qa)Y_L(\hat{\mathbf q})$ and $D_l=\kappa a\,j_l'(\kappa a)/j_l(\kappa a)$,
$$S(z)=D(z)-a\,M(z)^{-1},$$
$$M_{L'L}(z)=\frac{(4\pi)^2a^2}{\Omega}\sum_{\mathbf q}\frac{F_{L'}(\mathbf q)F_L^*(\mathbf q)}{q^2-z},$$
$$a\,[S(z)-S(\omega)]_{L'L}=(z-\omega)\,\langle\psi_{L'}(\omega^*)|\psi_L(z)\rangle.\tag{2}$$
For real energies $a\,dS/dz=\langle\psi|\psi\rangle$, the norm outside the spheres.

The poles of $S(z,\mathbf k)$ lie at hard-sphere levels $E_n(\mathbf k)$, found by the level count $N_c(z)=N_{\rm free}(z)-n_-[M(z)]$, where $N_{\rm free}$ counts the $q^2$ below $z$ and $n_-$ the negative eigenvalues. On-site elements are zone averages, with a cut starting at $E_{HS}=\min_{\mathbf k}E_1(\mathbf k)$. For diagonal elements, with positive measure $\mu$ and $t=(z-\omega)/(E-\omega)$, the Taylor coefficients and remainder are
$$c_m=\int\frac{d\mu(E)}{(E-\omega)^{m+1}},\qquad R_N(z)=\int d\mu(E)\,\frac{t^{N+1}}{E-z}.\tag{5}$$
The series valid for all $\mathbf k$ has radius $E_{HS}-\omega$; $c_m/c_{m+1}$ decreases to the element's radius. With $\rho=|z-\omega|/(E_{HS}-\omega)$ and real $z<E_{HS}$,
$$|R_N(z)|\le\rho^N\,|S(z)-S(\omega)|.\tag{6}$$
When one pole $E_1$ with residue $w_1$ dominates,
$$R_N(z)\approx\frac{w_1\,t_1^{N+1}}{E_1-z},\qquad t_1=\frac{z-\omega}{E_1-\omega}.\tag{7}$$
For a channel decoupled by symmetry, $w_1=a/\dot M(E_1)$.

The listed checks at $z=3$ and the index $-1$ Cauchy coefficients (enclosed residues divided by the circle's radius, about $z=0$) use $\mathbf k=(0.31,0.17,0.07)\,2\pi/c$, with $c$ the bcc cube edge.

## How many centres, and where

One might repair the belief by saying that a wide window needs a second centre. As a statement about convergence this is too strong. If $\omega_1<\omega_0$ and $|z-\omega_0|<E_{HS}-\omega_0$, the triangle inequality gives $|z-\omega_1|<E_{HS}-\omega_0+\omega_0-\omega_1=E_{HS}-\omega_1$. The disc about the lower centre contains the disc about the higher one. One centre placed low enough converges on any window below $E_{HS}$. All these discs lie in $\operatorname{Re}z<E_{HS}$, so no number of real centres below the continuum gives access to energies beyond its edge. What a second centre buys is rate.

For a window $[A,B]$ with $B<E\equiv E_{HS}$, the worst ratio about $\omega$ is the larger of $(B-\omega)/(E-\omega)$ and $(\omega-A)/(E-\omega)$. The derivative of the first with respect to $\omega$ is $(B-E)/(E-\omega)^2<0$ and that of the second is $(E-A)/(E-\omega)^2>0$. The larger of a falling and a rising function is least where they cross, at the midpoint. With $W=B-A$ and $d=E-B$ the numerator is $W/2$ and the denominator $d+W/2$:
$$\rho_1=\frac{W}{W+2d}<1.$$
Measure energies downward from the edge, $x=E-z$. A panel from $x_{\rm near}$ to $x_{\rm far}$ has $W=x_{\rm far}-x_{\rm near}$ and $W+2d=x_{\rm far}+x_{\rm near}$. Dividing numerator and denominator by $\sqrt{x_{\rm far}x_{\rm near}}$ gives $\rho=\tanh\left[\frac12\ln(x_{\rm far}/x_{\rm near})\right]$. If the window is cut into $p$ panels, the logarithms of the panel ratios add up to the fixed value $\ln[(W+d)/d]$. The largest of $p$ numbers with a fixed sum is least when all are equal, and $\tanh$ is increasing, so the cuts form a geometric sequence in $x$ and
$$\rho_p=\tanh\left[\frac{\ln(1+W/d)}{2p}\right].\tag{8}$$
For $W\ll d$, $\rho_p\approx W/(2pd)$ and one centre is ample. For $W\gg d$, $\rho_1\approx1-2d/W$; since $\ln(1/\rho_1)\approx2d/W$, the order needed for a fixed accuracy grows in proportion to $W/d$. The placement (8) minimizes the ratio $\rho$. It ignores the prefactor $1/(E-z)$ in (7), which is largest at the top of each panel, so it gives the best rate but not the smallest error at a given order. Shifting the centres and the cut slightly upward to balance the prefactors lowers the error by a factor that hardly depends on $N$. For the window of the example below, within the one-pole law (7), this factor is about 1.3 for one centre and 1.9 for two.

## Numbers for an InP-like lattice

The inputs are chosen: a cubic lattice constant set to 5.87 Å as a model input (that of InP is about 5.9 Å), and two empty spheres per formula unit at the tetrahedral interstices. With equal radii the four spheres form a bcc lattice with cube edge half the lattice constant, and since $S$ knows only positions and radii, the bcc cell suffices. There are 16 sites in the large cube, so $\frac{4\pi}3w^3=(5.87\ \text{Å})^3/16$ and $w=1.4451$ Å $=2.7309$ bohr. With $a=0.7w=1.0116$ Å $=1.9116$ bohr and $l_{\max}=2$, one unit of $z$ is $1/(2w^2)=0.06705$ Ha.

The matrix $M$ was computed by Ewald summation, based on $\frac1{q^2-z}=\frac{e^{-(q^2-z)T}}{q^2-z}+\int_0^Te^{-(q^2-z)\tau}d\tau$ with the second term summed in real space. It agrees with the direct plane-wave sum, smoothly cut off and completed by an integral for the tail, to $1.4\times10^{-8}$. Zone averages used a $12^3$ mesh with 72 irreducible points. Taylor coefficients came from 64-point Cauchy sums on circles of radius $0.8(E_{HS}-\omega)$, and errors are differences between the polynomial and $S$ evaluated directly from $D-aM^{-1}$.

The level count with bisection puts the lowest level on the mesh at $\Gamma$,
$$E_{HS}=17.2105\quad(1.1539\ \text{Ha},\ 31.40\ \text{eV above }v_0),$$
and the zero of the plane-wave $M_{ss}$ at $\Gamma$ gives the same 17.2105. Small steps away from $\Gamma$ along three symmetry directions raise the level, by at least 0.0045. That this is the global minimum is a result of the scan and not a theorem. The lowest level at N is 17.8310 (32.53 eV). The interior level $(\pi/0.7)^2=20.1420$ lies above and is not a pole.

About $\omega=0$, the ratio $c_m/c_{m+1}$ for $S_{ss}(\Gamma)$ is 17.7728, 17.2184 and 17.2105 at $m=2,6,20$: it falls onto the pole. For the on-site $s$ element it is 22.007, 18.569, 17.784 and 17.680 at $m=2,6,20,30$, decreasing and above $E_{HS}$ as proved, but slowly. An estimate from the second and third derivatives overstates the radius by the factor $22.007/17.2105=1.28$. For an ideal square-root edge $d\mu\propto\sqrt{y}\,dy$, $y=E-E_{HS}$, the substitution $y=\mathcal Rs$ gives $c_m\propto\mathcal R^{1/2-m}\mathrm B(\frac32,m-\frac12)$, and $\mathrm B(\alpha,\beta)/\mathrm B(\alpha,\beta+1)=(\alpha+\beta)/\beta$ gives the ratio $\mathcal R(m+1)/(m-\frac12)$, which is $17.2105\times31/29.5=18.09$ at $m=30$. The computed 17.680 is lower. The reason is that the asymptotic regime has not been reached. The weight $(E-\omega)^{-m-1}$ resolves energies only on the scale $\mathcal R/m=17.2105/30=0.57$, comparable with the spread $17.8310-17.2105=0.62$ between $\Gamma$ and N, so at these orders the series samples states far from $\Gamma$, out toward the zone boundary. The square-root law assumes a parabolic band with constant $s$ weight, which holds only close to $\Gamma$. The $s$ residue of the lowest band falls from 72 at $\Gamma$ to 38 halfway to N and to zero at N. Summing that band alone over the mesh gives the ratio 17.96 at $m=30$ with a constant weight and 17.67 with the true weight, so the falling weight accounts for more of the difference than the flattening of the band.

The residue of the $\Gamma$ pole, from a finite difference of $M_{ss}$, is $w_1=71.8958$.

Take first the chosen valence window $[-0.4,0.4]$ Ha, $z=\pm5.9661$, about $\omega=0$. Here $\rho=5.9661/17.2105=0.3467$. At the top, $d=11.2444$ and $w_1/d=6.394$, and (7) at sixth order gives $6.394\times0.3467^7=6.394\times6.02\times10^{-4}=3.85\times10^{-3}$. The computed maximum error of $S_{ss}(\Gamma)$ is $3.85\times10^{-3}$, and those of the on-site $s$, $p$, $d$ elements (averaged over $m$) are $5.88$, $4.07$ and $1.68\times10^{-4}$. On this window the belief works.

Now extend the window to $A=-2.5$ Ha ($-68.03$ eV, $z=-37.2882$), a chosen depth of the order needed for In 4p, keeping $B=0.4$ Ha (10.88 eV). The exact function is tame: $S_{ss}(\Gamma)$ goes from $-4.8923$ at $A$ to $2.6618$ at $B$, and the on-site $s$ element from $-5.2845$ to $-1.0494$. The on-site value at $A$ is close to that of an isolated sphere, $-1-0.7\sqrt{37.2882}=-1-0.7\times6.1064=-5.2745$, because the wave has nearly decayed before it meets a neighbour. But the series about zero stops converging at $-1.1539$ Ha ($-31.40$ eV), and at $A$ the ratio is $37.2882/17.2105=2.1666$. With $E_1-A=54.4987$ and $w_1/54.4987=1.3192$, the pole law at $N=6$ gives $-1.3192\times2.1666^7=-1.3192\times224.1=-296$, and the computed error has magnitude $2.96\times10^2$. Raising the order makes it worse: at $N=12$ the direct remainder is $-30579.6$ and the pole law gives $-30579.5$. No order up to 45 reaches an error of $10^{-3}$.

The sixth-order polynomial is also wrong in kind. At $A$ it equals $S-R_6\approx-4.9+296\approx+291$, far above its value near 2.66 at $B$, so it decreases with energy somewhere in the window. By (2) its slope stands for the norm of a screened wave, which has come out negative.

For the whole window $W=43.2543$ (2.9000 Ha, 78.91 eV) and $d=11.2444$ (0.7539 Ha, 20.51 eV). The midpoint is $z=-15.6610$ ($-1.0500$ Ha), with $\rho_1=43.2543/(43.2543+22.4888)=0.6579$. For two panels the cut lies at $x=\sqrt{54.4987\times11.2444}=24.7549$, that is $z=17.2105-24.7549=-7.5444$ ($-0.5058$ Ha, $-13.76$ eV). The centres are the panel midpoints, $z=-22.4163$ ($-1.5029$ Ha, $-40.90$ eV) and $z=-0.7891$ ($-0.0529$ Ha, $-1.44$ eV). From $\ln(1+W/d)=\ln4.8467=1.5783$ follow $\rho_2=\tanh0.3946=0.3753$ and $\rho_3=\tanh0.2631=0.2571$; a direct numerical minimization over centres and cut reproduces $\rho_1$, $\rho_2$ and the cut. The optimal upper centre lies close to $z=0$, so keeping a centre at $z=0$ costs little (with the same cut its worst ratio is $7.5444/17.2105=0.438$ instead of 0.3753), and the new one goes below.

| centres | worst $\rho$ | error of $S_{ss}(\Gamma)$, $N=6$ | on-site $s$, $N=6$ | order for $10^{-3}$ |
|---|---|---|---|---|
| $z=0$ | 2.1666 | $2.96\times10^{2}$ | $4.90\times10^{1}$ | none |
| midpoint | 0.6579 | $3.42\times10^{-1}$ | $6.76\times10^{-2}$ | 20 |
| two | 0.3753 | $6.71\times10^{-3}$ | $1.04\times10^{-3}$ | 8 |

The last two rows follow from (7) at $z=B$. For the midpoint, $6.394\times0.6579^7=6.394\times0.05335=0.341$, the remaining 0.001 (0.3421 against the unrounded 0.3412) being the positive contribution of the higher poles in (5). For two centres, $6.394\times0.3753^7=6.394\times1.049\times10^{-3}=6.71\times10^{-3}$. The condition $6.394\,\rho^{N+1}<10^{-3}$ reads $N+1>\ln6394/\ln(1/\rho)=8.763/\ln(1/\rho)$. This is $8.763/0.4187=20.9$ for the midpoint and $8.763/0.9800=8.9$ for two centres, hence $N=20$ and $N=8$, as found. The bound (6) held at sixth order for all four elements, all four centres and all sampled energies.

The table also limits what can be claimed for the second centre. Two series of order 8 hold $2\times9=18$ coefficient matrices and one of order 20 holds 21, which is hardly a saving. The gain is that derivatives beyond the eighth are never required, and high energy derivatives are the first to be contaminated when the computed $S$ has a spurious pole near the centre, as discussed for clusters below. At a fixed order of six the second centre reduces the error by the factor $0.342/0.00671=51$. The price is a discontinuity at the cut. There the lower series has $t_1=+\rho_2$ and the upper $t_1=-\rho_2$, so at even $N$ the two remainders have opposite signs, and (7) estimates the jump in $S_{ss}(\Gamma)$ at $N=6$ as $2\times71.8958\times1.049\times10^{-3}/24.7549=6.1\times10^{-3}$. The cut belongs in a gap of the real spectrum.

## What an error in $S$ does to a level

In the simplest setting, with the potential spheres equal to the hard spheres, a band energy is a $z$ at which $[S(z)-D^\phi(z)]v=0$ for some vector $v$, where $D^\phi_l=a\phi_l'/\phi_l$ is the logarithmic derivative of the partial wave. Write $g=r\phi_l$, which obeys $g''=(U-z)g$ with $U$ the centrifugal term plus $2(v(r)-v_0)w^2$. Differentiating with respect to $z$ gives $\dot g''=(U-z)\dot g-g$, so $(g'\dot g-g\dot g')'=g''\dot g-g\dot g''=g^2$. Integrating from 0, where $g$ and $\dot g$ vanish, and using $\partial_z(g'/g)=(\dot g'g-g'\dot g)/g^2$ and $D^\phi=ag'/g-1$, one finds $a\dot D^\phi=-\int_0^a\phi^2r^2dr/\phi(a)^2$. Together with (2), $a\,v^\dagger(\dot S-\dot D^\phi)v=\mathcal N$ is the total norm of the state, outside plus inside, scaled to surface amplitudes $v$. First-order perturbation of the condition $v^\dagger(S-D^\phi)v=0$ gives
$$\delta z=-\frac{a\,v^\dagger\,\delta S\,v}{\mathcal N}.$$
For a free-electron state, a plane wave of unit modulus has norm $\Omega=4\pi w^3/3$ per cell. Its surface projections have $\sum_L|v_L|^2=4\pi$, nearly all of it in the active channels when $\kappa a$ is moderate. With $v^\dagger v=1$ this gives $\mathcal N\approx w^3/3$ and $\delta z\approx-3a\,v^\dagger\delta S\,v=-2.1\,v^\dagger\delta S\,v$ for $a=0.7$. For such extended valence states an error in $S$ passes into $z$ about doubled (one unit of $z$ is 0.067 Ha in the example). For a more tightly bound level the surface amplitude is smaller compared with the interior, $\mathcal N$ is larger, and the same error in $S$ moves the level less. Hartree–Fock orbitals of the free In$^+$ ion, taken at $r=a=1.91$ bohr as a rough guide, give $\mathcal N\approx0.95\,w^3$ for 4d and 3.7 to $4.2\,w^3$ for 4p (non-relativistic all-electron orbitals and orbitals with a relativistic core potential, respectively), so a unit error in $S$ shifts them by about 1.35 eV and 0.3 eV, against about 3.8 eV for a plane wave. This is a second reason why the failure can pass unnoticed: the deepest levels are the least sensitive. It does not rescue the sixth-order series about zero at the depth $A$, where the computed error of the on-site $p$ element is about 35 and first-order theory no longer applies.

## Where the result needs care

The ratios (8) refer to real energies, or to a separate contour for each panel. A semicircle erected on a panel lies on the circle of radius $W/2$ about its midpoint, so every point on it has the panel's $\rho$; for complex $z$ the factor $|t|^N\le\rho^N$ in (5) still governs the rate. One large semicircle over the whole window is different, because it climbs far from the real axis, where the small disc about the upper centre is of little use. Taking at each point the better of the two centres found above, the worst ratio along that contour was computed as 0.6935, which is worse than the 0.6579 of the single midpoint centre. The two centres chosen for the real axis do lower the worst ratio if the contour is split into one part around the semicore levels and one around the valence bands, or if it is flattened enough: on a half-ellipse over the window the worst ratio is 0.673, 0.646 and 0.525 for heights 0.9, 0.8 and 0.5 times the half-width, and it drops below the 0.6579 of the midpoint centre only for heights under about 0.84.

The radius $E_{HS}-\omega$ belongs to the infinite lattice. In practice $S$ is often obtained by inverting on a finite cluster, and a cluster has its own singularities. With decaying waves outside, the hard-sphere problem of any finite cluster has a continuum starting at $z=0$; the single sphere shows it plainly, since $-1-a\sqrt{-z}$ has a branch point there and no Taylor series about zero at all. Its near agreement with the lattice value at $A$, $-5.2745$ against $-5.2845$, shows that two functions can be close on the negative axis and have quite different radii. With standing waves the branch point is avoided, but the wave is not normalizable at any $z\ne0$ (it oscillates above zero and grows exponentially below; at $z=0$ itself it falls as $r^{-l-1}$, which is normalizable only for $l\ge1$), and the general positivity argument is lost. For one sphere the $p$ channel has a pole even at negative energy, where $y_1(\kappa a)=0$ with $\kappa=i\gamma$, that is $\gamma a\tanh\gamma a=1$, $z=-2.937$. In the $s$ channel $\psi\propto a\cos\kappa r/(r\cos\kappa a)$, whose slope is $S=-1-\kappa a\tan\kappa a$. It decreases with energy and has a pole at $\kappa a=\pi/2$, that is $z=(\pi/1.4)^2=5.0355$ (0.3376 Ha, 9.19 eV), inside the valence window used above. In a larger cluster such poles are tied to the surface, and one expects their weight on the central site to be small when the screened waves are well localized. A small weight postpones the damage without removing it: by (7), a pole at distance $\mathcal R'$ from the centre contributes in proportion to its residue times $(|z-\omega|/\mathcal R')^{N+1}$, which at high enough order outgrows the contributions of all singularities farther from the centre, and which grows without bound once $|z-\omega|>\mathcal R'$. Cluster data can thus have a smaller radius than $E_{HS}-\omega$, and when such a pole lies nearer to the centre than the edge, the high derivatives are the first to be contaminated.

Finally, the edge in electronvolts scales as $1/w^2$ at fixed $a/w$, structure and $l_{\max}$, because $E_{HS}$ in units of $z$ is a pure number. An open structure treated without empty spheres, or a solid of large atoms, has a larger $w$ or larger cavities between the spheres, and the edge comes down toward the occupied states. Doubling $w$ in the example would lower it from 31.40 eV to $31.40/4=7.85$ eV, below the chosen top of the window at 10.88 eV. Then $d<0$, the window overlaps the cut, and no arrangement of real centres below the edge converges on it; if Taylor series are to be kept, the hard-sphere geometry has to be changed.

## Numbers as computed

```
max |M_Ewald - M_planewave| = 1.4e-08 (w)
l=0, z=3: a dS/dz = 0.19689, norm = 0.19689 (w^3)
l=1, z=3: a dS/dz = 0.06887, norm = 0.06886 (w^3)
l=2, z=3: a dS/dz = 0.09500, norm = 0.09500 (w^3)
alat = 5.87 A, w = 2.7309 bohr = 1.4451 A, a = 1.9116 bohr = 1.0116 A
unit of z = 0.06705 Ha; irreducible k points = 72
E_HS (k = (0, 0, 0)/12 in 2pi/c): z = 17.2105, 1.1539 Ha, 31.40 eV
E1(Gamma) Ewald: z = 17.2105, 1.1539 Ha, 31.40 eV
E1(Gamma) plane waves: z = 17.2105, 1.1539 Ha, 31.40 eV
lowest level at N: z = 17.8310, 1.1955 Ha, 32.53 eV
interior level (pi/a)^2, no pole: z = 20.1420, 1.3504 Ha, 36.75 eV
smallest rise of E1 next to the minimum: dz = 0.0045
one sphere, standing-wave pole: z = 5.0355, 0.3376 Ha, 9.19 eV
index -1 Cauchy coefficient: S 2.4e-07, M 1.0e-01
c_m/c_m+1 Gamma ss, m=2,6,20: 17.7728 17.2184 17.2105 (z)
c_m/c_m+1 on-site s, m=2,6,20,30: 22.007 18.569 17.784 17.680 (z)
residue w1 = 71.8958 (z); R_12 at A: direct -30579.6, pole law -30579.5
A: z = -37.2882, -2.5000 Ha, -68.03 eV
B: z = 5.9661, 0.4000 Ha, 10.88 eV
W: z = 43.2543, 2.9000 Ha, 78.91 eV
d: z = 11.2444, 0.7539 Ha, 20.51 eV
lower limit of centre 0: z = -17.2105, -1.1539 Ha, -31.40 eV
midpoint: z = -15.6610, -1.0500 Ha, -28.57 eV
split: z = -7.5444, -0.5058 Ha, -13.76 eV
centre 1: z = -22.4163, -1.5029 Ha, -40.90 eV
centre 2: z = -0.7891, -0.0529 Ha, -1.44 eV
rho centre 0 at A = 2.1666; rho_1,2,3 = 0.6579 0.3753 0.2571
exact S at A (Gam ss, s, p, d): -4.8923 -5.2845 -5.4723 -5.8322
exact S at B (Gam ss, s, p, d): 2.6618 -1.0494 -1.5657 -2.4485
centre 0, N=6 max error (Gam ss, s, p, d): 2.96e+02 4.90e+01 3.47e+01 1.55e+01
centre 0: order for error < 1e-3: None
midpoint, N=6 max error (Gam ss, s, p, d): 3.42e-01 6.76e-02 4.99e-02 2.58e-02
midpoint: order for error < 1e-3: 20
two centres, N=6 max error (Gam ss, s, p, d): 6.71e-03 1.04e-03 7.27e-04 3.08e-04
two centres: order for error < 1e-3: 8
valence window +-0.4 Ha: rho = 0.3467
valence N=6 max error (Gam ss, s, p, d): 3.85e-03 5.88e-04 4.07e-04 1.68e-04
one semicircle: worst ratio, two centres 0.6935, midpoint 0.6579
```
